# Tersoff three-body forces and the limit of vanishing coordination: verification in Python

```python
"""Tersoff triplet forces and the zeta -> 0 limit (units: eV, Angstrom).
Tested: analytic forces against 60-digit finite differences of the defining
energy; sympy derivatives; the x^(2n-1) law at the cutoff; the guard at
zeta = 0; the energy-level regularisation; the work defect of clamping b'."""
import numpy as np, sympy as sp, mpmath as mp
from scipy.integrate import quad
from scipy.optimize import brentq
mp.mp.dps = 60
A, B, L1, L2, L3, M = 1400.0, 430.0, 3.49, 2.21, 0.5, 3
N, BETA, C, DD, H, R, S, EPS = 0.73, 1.57e-7, 38000.0, 4.35, -0.93, 1.8, 2.1, 5.0
D = S - R

# ---------- derived formulas (double precision) ----------
def fc(r):
    if r <= R: return 1.0, 0.0
    if r >= S: return 0.0, 0.0
    y = np.pi*(S - r)/(2*D)
    return np.sin(y)**2, -np.pi/D*np.sin(y)*np.cos(y)

def gfun(cs):
    s = H - cs
    return 1 + C*C*s*s/(DD*DD*(DD*DD + s*s)), -2*C*C*s/(DD*DD + s*s)**2

def bond(z, n=N, eps=0.0):
    if eps == 0:
        if z == 0: return 1.0, 0.0          # exact guard
        t = (BETA*z)**n
    else:
        t = (BETA*eps)**n*np.expm1(n*np.log1p(z/eps))
    return (1+t)**(-0.5/n), -0.5*BETA**n*(z+eps)**(n-1)*(1+t)**(-1-0.5/n)

def term(pos, i, j, n=N, eps=0.0, clamp=0.0):
    """V_ij, its pair and three-body forces, and intermediates."""
    F2, F3 = np.zeros_like(pos), np.zeros_like(pos)
    u = pos[j]-pos[i]; r = np.linalg.norm(u); u = u/r
    f, df = fc(r); z = 0.0; gr = []
    for k in range(len(pos)):
        if k in (i, j): continue
        v = pos[k]-pos[i]; s = np.linalg.norm(v); v = v/s
        fk, dfk = fc(s)
        if fk == 0: continue
        cs = u@v; g, dg = gfun(cs)
        w = np.exp((L3*(r-s))**M); mu = M*L3**M*(r-s)**(M-1)
        z += fk*g*w
        gj = fk*w*(dg*(v-cs*u)/r + g*mu*u)
        gk = w*(dfk*g*v + fk*dg*(u-cs*v)/s - fk*g*mu*v)
        gr.append((k, gj, gk, w, mu))
    b, db = bond(z, n, eps)
    if clamp: db = bond(max(z, clamp), n)[1]
    fR, fA = A*np.exp(-L1*r), -B*np.exp(-L2*r)
    P = 0.5*f*fA*db
    p = -0.5*(df*(fR+b*fA) + f*(-L1*fR - L2*b*fA))
    F2[j] += p*u; F2[i] -= p*u
    for k, gj, gk, _, _ in gr:
        F3[j] -= P*gj; F3[k] -= P*gk; F3[i] += P*(gj+gk)
    return dict(F2=F2, F3=F3, z=z, b=b, db=db, P=P, gr=gr, f=f, fR=fR, fA=fA)

def total(pos, n=N, eps=0.0):
    """Energy in the symmetrised i<j form, and total forces."""
    E, F = 0.0, np.zeros_like(pos)
    for i in range(len(pos)):
        for j in range(i+1, len(pos)):
            a, b = term(pos, i, j, n, eps), term(pos, j, i, n, eps)
            E += a['f']*(a['fR'] + 0.5*(a['b']+b['b'])*a['fA'])
            F += a['F2']+a['F3']+b['F2']+b['F3']
    return E, F

# ---------- definition (textbook forms, 60 digits) ----------
q = mp.mpf
def mfc(r):
    if r <= q(R): return q(1)
    if r >= q(S): return q(0)
    return q(1)/2 + mp.cos(mp.pi*(r-q(R))/(q(S)-q(R)))/2

def mterm(p, i, j, n=N, eps=0.0):
    vec = lambda a, b: [p[b][t]-p[a][t] for t in range(3)]
    dot = lambda a, b: a[0]*b[0]+a[1]*b[1]+a[2]*b[2]
    u = vec(i, j); r = mp.sqrt(dot(u, u)); f = mfc(r)
    if f == 0: return q(0)
    z = q(0)
    for k in range(len(p)):
        if k in (i, j): continue
        v = vec(i, k); s = mp.sqrt(dot(v, v)); cs = dot(u, v)/(r*s)
        g = 1 + q(C)**2/q(DD)**2 - q(C)**2/(q(DD)**2 + (q(H)-cs)**2)
        z += mfc(s)*g*mp.exp((q(L3)*(r-s))**M)
    t = q(BETA)**q(n)*((z+q(eps))**q(n) - q(eps)**q(n))
    return f*(A*mp.exp(-q(L1)*r) - (1+t)**(-1/(2*q(n)))*B*mp.exp(-q(L2)*r))/2

def menergy(p, n=N, eps=0.0):
    return sum(mterm(p, i, j, n, eps) for i in range(len(p)) for j in range(len(p)) if i != j)

def fdforce(fun, pos):
    p = [[q(float(x)) for x in row] for row in pos]; h = q('1e-20')
    F = np.zeros((len(p), 3))
    for a in range(len(p)):
        for t in range(3):
            x = p[a][t]
            p[a][t] = x+h; ep = fun(p); p[a][t] = x-h; em = fun(p); p[a][t] = x
            F[a, t] = float(-(ep-em)/(2*h))
    return F

def Vx(x, n=N, eps=0.0, rij=1.42):       # V_ij with k at r_ik = S - x, 120 degrees
    r = q(S)-x
    return mterm([[q(0)]*3, [q(rij), q(0), q(0)], [-r/2, r*mp.sqrt(3)/2, q(0)]], 0, 1, n, eps)
def Fx(x, n=N, eps=0.0):                 # outward radial force = dV/dx
    h = q('1e-20'); return float((Vx(q(x)+h, n, eps)-Vx(q(x)-h, n, eps))/(2*h))
def Kx(x, n=N, eps=0.0):                 # stiffness V''
    h = q('1e-15'); x = q(x)
    return float((Vx(x+h, n, eps)-2*Vx(x, n, eps)+Vx(x-h, n, eps))/h**2)
close = lambda a, b, tol: abs(a-b) <= tol*abs(b)
VH = np.array([-0.5, np.sqrt(3)/2, 0.0])
trip = lambda rij, rik: np.array([[0, 0, 0], [rij, 0, 0], rik*VH])

# ---------- symbolic checks ----------
z, e, c, d, hh, cs = sp.symbols('z e c d h cs')
gdef = 1 + c**2/d**2 - c**2/(d**2+(hh-cs)**2)
assert sp.simplify(gdef - 1 - c**2*(hh-cs)**2/(d**2*(d**2+(hh-cs)**2))) == 0
assert close(gfun(0.3)[1], float(sp.diff(gdef, cs).subs({c: C, d: DD, hh: H, cs: 0.3})), 1e-10)
bdef = (1+BETA**N*((z+e)**N - e**N))**(-1/(2*N))
for zz, ee in [(7e5, 0.0), (0.01, 0.0), (3.0, EPS), (0.0, EPS)]:
    assert close(bond(zz, N, ee)[1], float(sp.diff(bdef.subs(e, ee), z).subs(z, zz)), 1e-10)
for r in np.linspace(R+1e-3, S-1e-3, 25):
    dnum = float(mp.diff(mfc, q(float(r))))
    assert close(fc(r)[0], float(mfc(q(float(r)))), 1e-10) and close(fc(r)[1], dnum, 1e-10)
    assert abs(dnum) <= np.pi/D*np.sqrt(fc(r)[0])

# ---------- forces against finite differences ----------
pos = trip(1.42, 1.90)
rng = np.random.default_rng(3); clusters = [pos, np.array([[0, 0, 0], [1.45, 0, 0], [0.6, 1.75, 0.2]])]
while len(clusters) < 5:
    p = rng.uniform(0, 2.4, (4, 3))
    if min(np.linalg.norm(p[a]-p[b]) for a in range(4) for b in range(a)) > 1.2: clusters.append(p)
worst = 0.0
for p in clusters:
    for n, eps in [(N, 0.0), (N, EPS), (0.4, 0.0)]:
        E, F = total(p, n, eps); Fd = fdforce(lambda y: menergy(y, n, eps), p)
        err = np.abs(F-Fd).max()/np.abs(Fd).max(); worst = max(worst, err)
        assert err < 1e-9
        assert abs(E-float(menergy([[q(float(x)) for x in w] for w in p], n, eps))) < 1e-9
    t3 = term(p, 0, 1)['F3']
    assert np.abs(np.cross(p, t3).sum(0)).max() < 1e-10*(1+np.abs(t3).max())
T, U = term(pos, 0, 1), term(pos, 0, 2)
assert np.abs(T['F2']+T['F3']-fdforce(lambda y: mterm(y, 0, 1), pos)).max() < 1e-10
assert term(pos, 1, 0)['z'] == 0 and term(pos, 2, 0)['z'] == 0
E, F = total(pos)
v2 = lambda a: f"({a[0]:.6g}, {a[1]:.6g})"
print(f"inputs: A={A} eV B={B} eV l1={L1} l2={L2} l3={L3} 1/A m={M} n={N}")
print(f"inputs: beta={BETA} c={C} d={DD} h={H} R={R} A S={S} A eps={EPS}")
print(f"geometry: r_ij=1.42 A r_ik=1.90 A theta=120 deg r_jk={np.linalg.norm(pos[2]-pos[1]):.5f} A")
print(f"f_C(r_ik)={fc(1.9)[0]:.6f}  f_C'(r_ik)={fc(1.9)[1]:.6f} 1/A")
print(f"g={gfun(-0.5)[0]:.7g}  dg/dcos={gfun(-0.5)[1]:.7g}")
for nm, rv, t in [("ij", "ji", T), ("ik", "ki", U)]:
    print(f"[{nm}] f_R={t['fR']:.6f} eV f_A={t['fA']:.6f} eV w={t['gr'][0][3]:.6f} mu={t['gr'][0][4]:.6f} 1/A")
    print(f"[{nm}] zeta={t['z']:.7g} beta*zeta={BETA*t['z']:.6f} b={t['b']:.6f} (b_{rv}=1, zeta_{rv}=0)")
    print(f"[{nm}] b'={t['db']:.6e}  P={t['P']:.6e} eV")
    print(f"[{nm}] grad zeta on partner {v2(t['gr'][0][1])}, on third {v2(t['gr'][0][2])} 1/A")
    print(f"[{nm}] 3-body F_i={v2(t['F3'][0])} F_j={v2(t['F3'][1])} F_k={v2(t['F3'][2])} eV/A")
print(f"pair F_j from V_ij {v2(T['F2'][1])}, V_ji {v2(term(pos,1,0)['F2'][1])} eV/A")
print(f"pair F_k from V_ik {v2(U['F2'][2])}, V_ki {v2(term(pos,2,0)['F2'][2])} eV/A")
print(f"total E={E:.6f} eV")
print(f"total F_i={v2(F[0])} F_j={v2(F[1])} F_k={v2(F[2])} eV/A")
print(f"worst force error vs finite differences, relative to the largest force component in each cluster: {worst:.1e}")

# ---------- limit zeta -> 0 ----------
a = (np.pi/(2*D))**2; G = gfun(-0.5)[0]*np.exp((L3*(1.42-S))**M); P0 = 0.5*T['fA']
Kn = lambda n: -P0*(BETA*a*G)**n
Ke = -P0*BETA**N*EPS**(N-1)*a*G; xe = np.sqrt(EPS/(a*G))
print(f"a={a:.5f} 1/A^2 G={G:.7g} beta*a*G={BETA*a*G:.5f} 1/A^2 f_C f_A/2={P0:.5f} eV")
for n in (N, 0.5, 0.4):
    sl = np.log10(Fx('1e-7', n)/Fx('1e-8', n))
    assert abs(sl-(2*n-1)) < 1e-3 and close(Fx('1e-8', n), Kn(n)*1e-8**(2*n-1), 1e-4)
    print(f"n={n}: exponent {sl:.4f} (2n-1={2*n-1:.2f}) K={Kn(n):.5f} eV/A^(2n) F(1e-8 A)={Fx('1e-8', n):.5g} eV/A")
assert close(Kx('1e-7'), (2*N-1)*Kn(N)*1e-7**(2*N-2), 1e-4)
assert close(Kx('1e-7', N, EPS), Ke, 1e-4) and close(Fx('1e-7', N, EPS), Ke*1e-7, 1e-4)
print(f"x_eps={xe:.4e} A  K_eps={Ke:.5g} eV/A^2")
for x in ('1e-2', '1e-4', '1e-6'):
    assert close(term(trip(1.42, S-float(x)), 0, 1)['F3'][2]@VH, Fx(x), 1e-7)
    print(f"x={x} A: F={Fx(x):.5g} Kx^(2n-1)={Kn(N)*float(x)**(2*N-1):.5g} F_eps={Fx(x, N, EPS):.5g} eV/A")
    print(f"x={x} A: V''={Kx(x):.5g} V''_eps={Kx(x, N, EPS):.5g} eV/A^2")
two = lambda x: np.vstack([trip(1.42, S-x), (S-2*x)*np.array([-0.5, -np.sqrt(3)/2, 0])])
nrm = lambda x: np.linalg.norm(fdforce(lambda y: mterm(y, 0, 1), two(x))[2:])
sl2 = np.log10(nrm(1e-6)/nrm(1e-7)); assert abs(sl2-(2*N-1)) < 1e-3
print(f"two neighbours leaving together: exponent {sl2:.4f}")
with np.errstate(all='ignore'):          # naive double precision fails
    ph = np.pi*(S-1e-10-R)/D; fn, dfn = 0.5+0.5*np.cos(ph), -0.5*np.pi/D*np.sin(ph)
    bad, empty = np.float64(fn*G)**(N-1)*dfn, np.float64(0.0)**(N-1)*0.0
assert fn == 0 and dfn != 0 and np.isinf(bad) and np.isnan(empty)
Fs = term(trip(1.42, S-1e-10), 0, 1)['F3'][2]@VH
assert close(Fs, Fx('1e-10'), 1e-4)      # S - r carries about 1e-5 relative rounding here
print(f"x=1e-10 A: naive f_C={fn} f_C'={dfn:.3e} 1/A product={bad}; empty sum={empty}")
print(f"x=1e-10 A: sine form F={Fs:.4g} eV/A, 60-digit F={Fx('1e-10'):.4g} eV/A")

# ---------- regularisation: bound and work balance ----------
bound = (BETA*EPS)**N/(2*N); zs = np.logspace(-6, 9, 400)
dif = np.array([bond(t, N, EPS)[0] - (1+(BETA*t)**N)**(-0.5/N) for t in zs])
assert dif.min() > -1e-15 and dif.max() <= bound and bond(0.0, N, EPS)[0] == 1.0
print(f"beta*eps={BETA*EPS:.4e} bound={bound:.4e} max(b_eps-b)={dif.max():.4e}")
print(f"b_eps'(0)={bond(0.0, N, EPS)[1]:.5e}  example b_eps-b={bond(T['z'], N, EPS)[0]-T['b']:.4e}")
print(f"example E_eps-E={total(pos, N, EPS)[0]-E:.4e} eV")
def work(rij, **kw):                     # work done on k from R to S, with x = y^2
    x0 = brentq(lambda x: term(trip(rij, S-x), 0, 1)['z']-EPS, 1e-8, D, xtol=1e-15)
    pts = [0, np.sqrt(x0), 4*np.sqrt(x0), np.sqrt(D)]
    fy = lambda y: 2*y*(term(trip(rij, S-y*y), 0, 1, **kw)['F3'][2]@VH)
    return sum(quad(fy, lo, hi, epsabs=1e-11, epsrel=1e-11, limit=200)[0] for lo, hi in zip(pts, pts[1:]))
defect = []
for rij in (1.42, 1.60):
    drop = lambda eps: float(Vx(q(S)-q(R), N, eps, rij)-Vx(q(0), N, eps, rij))
    assert abs(work(rij)-drop(0.0)) < 1e-8 and abs(work(rij, eps=EPS)-drop(EPS)) < 1e-8
    dn = work(rij, clamp=EPS)-drop(0.0); be, dbe = bond(EPS)
    da = -0.5*B*np.exp(-L2*rij)*(EPS*dbe+1-be)
    assert abs(dn-da) < 1e-8; defect.append(dn)
    print(f"r_ij={rij} A: drop={drop(0.0):.6f} eV drop_eps={drop(EPS):.6f} eV clamp defect={dn:.4e} eV (formula {da:.4e})")
print(f"closed-loop work with clamped b': {defect[0]-defect[1]:.4e} eV")
print("ALL CHECKS PASSED")
```

Output:

```
inputs: A=1400.0 eV B=430.0 eV l1=3.49 l2=2.21 l3=0.5 1/A m=3 n=0.73
inputs: beta=1.57e-07 c=38000.0 d=4.35 h=-0.93 R=1.8 A S=2.1 A eps=5.0
geometry: r_ij=1.42 A r_ik=1.90 A theta=120 deg r_jk=2.88520 A
f_C(r_ik)=0.750000  f_C'(r_ik)=-4.534498 1/A
g=738455.9  dg/dcos=3401437
[ij] f_R=9.859422 eV f_A=-18.645134 eV w=0.986271 mu=0.086400 1/A
[ij] zeta=546238.3 beta*zeta=0.085759 b=0.899912 (b_ji=1, zeta_ji=0)
[ij] b'=-1.175482e-07  P=1.095851e-06 eV
[ij] grad zeta on partner (47195, 1.53448e+06), on third (2.66805e+06, -2.32756e+06) 1/A
[ij] 3-body F_i=(2.97551, -0.86909) F_j=(-0.0517187, -1.68157) F_k=(-2.92379, 2.55065) eV/A
[ik] f_R=1.846381 eV f_A=-6.454549 eV w=1.013920 mu=0.086400 1/A
[ik] zeta=748735.2 beta*zeta=0.117551 b=0.877831 (b_ki=1, zeta_ki=0)
[ik] b'=-1.015544e-07  P=2.458080e-07 eV
[ik] grad zeta on partner (1.32902e+06, 842007), on third (-64690.7, 2.10333e+06) 1/A
[ik] 3-body F_i=(0.310782, 0.723989) F_j=(0.0159015, -0.517017) F_k=(-0.326683, -0.206972) eV/A
pair F_j from V_ij (-1.33609, 0), V_ji (-3.39818, 0) eV/A
pair F_k from V_ik (5.46964, -9.4737), V_ki (6.69031, -11.588) eV/A
total E=-11.013058 eV
total F_i=(-4.1394, 20.9166) F_j=(-4.77008, -2.19858) F_k=(8.90948, -18.718) eV/A
worst force error vs finite differences, relative to the largest force component in each cluster: 2.6e-15
a=27.41557 1/A^2 G=709994.6 beta*a*G=3.05599 1/A^2 f_C f_A/2=-9.32257 eV
n=0.73: exponent 0.4600 (2n-1=0.46) K=21.07155 eV/A^(2n) F(1e-8 A)=0.0044025 eV/A
n=0.5: exponent -0.0000 (2n-1=0.00) K=16.29714 eV/A^(2n) F(1e-8 A)=16.297 eV/A
n=0.4: exponent -0.2000 (2n-1=-0.20) K=14.57459 eV/A^(2n) F(1e-8 A)=580.22 eV/A
x_eps=5.0683e-04 A  K_eps=1267.9 eV/A^2
x=1e-2 A: F=2.5231 Kx^(2n-1)=2.5334 F_eps=2.5215 eV/A
x=1e-2 A: V''=114.1 V''_eps=114.37 eV/A^2
x=1e-4 A: F=0.30458 Kx^(2n-1)=0.30458 F_eps=0.12549 eV/A
x=1e-4 A: V''=1401.1 V''_eps=1229.5 eV/A^2
x=1e-6 A: F=0.036618 Kx^(2n-1)=0.036618 F_eps=0.0012679 eV/A
x=1e-6 A: V''=16844 V''_eps=1267.9 eV/A^2
two neighbours leaving together: exponent 0.4600
x=1e-10 A: naive f_C=0.0 f_C'=-5.483e-09 1/A product=-inf; empty sum=nan
x=1e-10 A: sine form F=0.0005293 eV/A, 60-digit F=0.0005293 eV/A
beta*eps=7.8500e-07 bound=2.3928e-05 max(b_eps-b)=2.1537e-05
b_eps'(0)=-3.49345e-06  example b_eps-b=1.7873e-05
example E_eps-E=-2.0743e-04 eV
r_ij=1.42 A: drop=1.124346 eV drop_eps=1.124189 eV clamp defect=-6.0231e-05 eV (formula -6.0231e-05)
r_ij=1.6 A: drop=0.758096 eV drop_eps=0.757991 eV clamp defect=-4.0463e-05 eV (formula -4.0463e-05)
closed-loop work with clamped b': -1.9768e-05 eV
ALL CHECKS PASSED
```
